# Diffuse functions, Mulliken charges and the bond in methyllithium: verification in Python

```python
"""Methyllithium: Mulliken charges versus the electron density.

Result under test: when diffuse functions are added, a Mulliken charge can
change by more than D = (1/2) integral |change of density|, the number of
electrons moved in space. No partition of space with fixed weights between
0 and 1 can do that. Mulliken populations use an oblique projector, whose
amplification is 1/sin(theta); cos(theta) is the largest canonical
correlation between one atom's functions and those of all other atoms.
T is the sum of positive eigenvalues of the density-matrix change.
Charges are in units of e; the atom order is C, Li, H, H, H.
"""
import numpy as np
from scipy import constants, integrate
from pyscf import dft, gto, lib, scf

lib.num_threads(1)
BOHR = constants.physical_constants["Bohr radius"][0] * 1e10
HARTREE = constants.physical_constants["Hartree energy"][0]
KJ_MOL = HARTREE * constants.N_A / 1000
DEBYE_PER_E_ANGSTROM = constants.e * 1e-10 * constants.c / 1e-21

R_CLI, R_CH, ANGLE = 2.00, 1.09, 112.0
DIFFUSE = {"Li": 0.0074, "C": 0.0438, "H": 0.0360}
ALL = ("C", "Li", "H")


def atoms(distance):
    tilt = np.radians(ANGLE)
    result = [("C", (0.0, 0.0, 0.0)), ("Li", (0.0, 0.0, distance))]
    for turn in np.radians([0, 120, 240]):
        result.append(("H", (R_CH * np.sin(tilt) * np.cos(turn),
                             R_CH * np.sin(tilt) * np.sin(turn),
                             R_CH * np.cos(tilt))))
    return result


def make_molecule(atom_list, augmented, family="6-311g**", spin=0):
    basis = {}
    for element in sorted({a[0] for a in atom_list}):
        shells = list(gto.basis.load(family, element))
        if element in augmented:
            for l in ((0,) if element == "H" else (0, 1)):
                shells.append([l, [DIFFUSE[element], 1.0]])
        basis[element] = shells
    return gto.M(atom=atom_list, basis=basis, spin=spin, unit="Angstrom",
                 verbose=0)


def solve(mol, functional=None):
    if functional:
        mf = dft.RKS(mol)
        mf.xc = functional
        mf.grids.level = 2
        mf.conv_tol = 1e-9
    else:
        mf = scf.UHF(mol) if mol.spin else scf.RHF(mol)
        mf.conv_tol = 1e-10
    mf.kernel()
    assert mf.converged
    return mf


def atom_slices(mol):
    return [slice(int(row[2]), int(row[3])) for row in mol.aoslice_by_atom()]


def mulliken(mol, dm):
    gross = np.einsum("ij,ji->i", dm, mol.intor("int1e_ovlp"))
    return mol.atom_charges() - np.array(
        [gross[s].sum() for s in atom_slices(mol)])


def density(mol, dm, points):
    ao = dft.numint.eval_ao(mol, points)
    return np.einsum("pi,pi->p", ao @ dm, ao)


def matrix_power(matrix, power):
    values, vectors = np.linalg.eigh(matrix)
    return (vectors * values**power) @ vectors.T


def amplification(mol, atom):
    """Compare canonical correlations with a direct diagonalization."""
    overlap = mol.intor("int1e_ovlp")
    own = np.zeros(mol.nao, dtype=bool)
    own[atom_slices(mol)[atom]] = True
    cross = (matrix_power(overlap[np.ix_(own, own)], -0.5)
             @ overlap[np.ix_(own, ~own)]
             @ matrix_power(overlap[np.ix_(~own, ~own)], -0.5))
    cosine = np.linalg.svd(cross, compute_uv=False)[0]
    factor = 1 / np.sqrt(1 - cosine**2)
    projector = (matrix_power(overlap, 0.5) @ np.diag(own.astype(float))
                 @ matrix_power(overlap, -0.5))
    weights = np.linalg.eigvalsh((projector + projector.T) / 2)
    assert abs(weights[-1] - (1 + factor) / 2) < 1e-5 * factor
    assert abs(weights[0] - (1 - factor) / 2) < 1e-5 * factor
    return factor, weights[0], weights[-1]


# Self-consistent solutions at one fixed geometry
plain = solve(make_molecule(atoms(R_CLI), ()))
full = solve(make_molecule(atoms(R_CLI), ALL))
dm_plain, dm_full = plain.make_rdm1(), full.make_rdm1()
q_plain, q_full = mulliken(plain.mol, dm_plain), mulliken(full.mol, dm_full)
shift = q_full - q_plain

grid = dft.gen_grid.Grids(full.mol)
grid.level = 4
grid.build()
points, volume = grid.coords, grid.weights

# Fixed Hirshfeld weights from spin-restricted, spherically averaged atoms.
# Spin-polarized free atoms would move the absolute charges by up to 0.10 e,
# but the RHF changes from 6-311G** to 6-311++G** stay at about 0.002 e or less.
free_dm = np.asarray(scf.hf.init_guess_by_atom(plain.mol))
ao_plain = dft.numint.eval_ao(plain.mol, points)
s_plain = plain.mol.intor("int1e_ovlp")
free_density = []
for index, part in enumerate(atom_slices(plain.mol)):
    block = free_dm[part, part]
    electrons = np.sum(block * s_plain[part, part])
    assert abs(electrons - plain.mol.atom_charge(index)) < 1e-4
    free_density.append(np.einsum("pi,pi->p", ao_plain[:, part] @ block,
                                  ao_plain[:, part]))
free_density = np.array(free_density)
share = free_density / np.maximum(free_density.sum(axis=0), 1e-200)


def hirshfeld(rho):
    return plain.mol.atom_charges() - share @ (volume * rho)


def moved(rho_new, rho_old):
    return 0.5 * np.sum(volume * np.abs(rho_new - rho_old))


rho_plain = density(plain.mol, dm_plain, points)
rho_full = density(full.mol, dm_full, points)
for rho in (rho_plain, rho_full):
    assert abs(volume @ rho - plain.mol.nelectron) < 2e-3
h_plain, h_full = hirshfeld(rho_plain), hirshfeld(rho_full)
D = moved(rho_full, rho_plain)
assert np.max(np.abs(h_full - h_plain)) <= D + 1e-3

# Mulliken populations again, now by integration in real space
ao_full = dft.numint.eval_ao(full.mol, points)
per_function = volume @ (ao_full * (ao_full @ dm_full))
q_quadrature = full.mol.atom_charges() - np.array(
    [per_function[s].sum() for s in atom_slices(full.mol)])
assert np.max(np.abs(q_quadrature - q_full)) < 3e-3

# The old orbitals written in the larger, nested basis
s_full = full.mol.intor("int1e_ovlp")
s_mixed = gto.intor_cross("int1e_ovlp", full.mol, plain.mol)
old_orbitals = np.linalg.solve(
    s_full, s_mixed @ plain.mo_coeff[:, plain.mo_occ > 0])
dm_embedded = 2 * old_orbitals @ old_orbitals.T
embedding_error = np.max(np.abs(mulliken(full.mol, dm_embedded) - q_plain))
assert embedding_error < 1e-6
root = matrix_power(s_full, 0.5)
change_values = np.linalg.eigvalsh(root @ (dm_full - dm_embedded) @ root)
T = change_values[change_values > 0].sum()
assert D <= T + 1e-3

amp_plain = [amplification(plain.mol, a) for a in range(5)]
amp_full = [amplification(full.mol, a) for a in range(5)]
for a in range(5):
    assert amp_full[a][0] >= amp_plain[a][0] - 1e-6
    assert abs(shift[a]) <= T * amp_full[a][0] + 1e-6

# Central claim: the largest Mulliken shift exceeds all spatial movement
largest = int(np.argmax(np.abs(shift)))
assert abs(shift[largest]) > D

# Spatial reach of the diffuse s functions
reach = {}
for element, exponent in DIFFUSE.items():
    top = 12 / np.sqrt(exponent)
    norm = integrate.quad(
        lambda r: r**2 * np.exp(-2 * exponent * r**2), 0, top)[0]
    second = integrate.quad(
        lambda r: r**4 * np.exp(-2 * exponent * r**2), 0, top)[0]
    reach[element] = np.sqrt(second / norm) * BOHR
    assert abs(reach[element] / (np.sqrt(0.75 / exponent) * BOHR) - 1) < 1e-6


# Properties that bear on the bond, for comparing the two bases.
# The parabola through three points around 2.00 A puts the minimum about
# 0.001 A too far out and the force constant 3-4% below its value there.
# The bond energy takes RHF for the molecule and UHF for the radicals, without
# electron correlation or a counterpoise correction.
def bond_properties(center, augmented):
    distances = np.array([R_CLI - 0.05, R_CLI, R_CLI + 0.05])
    energies = [center.e_tot if abs(r - R_CLI) < 1e-9 else
                solve(make_molecule(atoms(r), augmented)).e_tot
                for r in distances]
    a, b, _ = np.polyfit(distances - R_CLI,
                         np.array(energies) - center.e_tot, 2)
    geometry = atoms(R_CLI)
    lithium = solve(make_molecule([geometry[1]], augmented, spin=1)).e_tot
    methyl = solve(make_molecule([geometry[0]] + geometry[2:], augmented,
                                 spin=1)).e_tot
    dm = center.make_rdm1()
    dipole = np.linalg.norm(center.dip_moment(center.mol, dm, unit="Debye",
                                              verbose=0))
    z = np.linspace(0.5, 1.7, 2401)
    line = np.zeros((z.size, 3))
    line[:, 2] = z / BOHR
    rho_line = density(center.mol, dm, line)
    low = int(np.argmin(rho_line))
    assert 0 < low < z.size - 1
    return np.array([R_CLI - b / (2 * a), 2 * a * HARTREE / 1e-20,
                     (lithium + methyl - center.e_tot) * KJ_MOL,
                     dipole, rho_line[low], z[low]])


bond_plain = bond_properties(plain, ())
bond_full = bond_properties(full, ALL)
assert abs(bond_full[0] - bond_plain[0]) < 0.02
assert np.all(np.abs(bond_full[1:5] / bond_plain[1:5] - 1) < 0.05)
heights = full.mol.atom_coords()[:, 2] * BOHR
implied_dipole = shift @ heights * DEBYE_PER_E_ANGSTROM
z_dipoles = [m.dip_moment(m.mol, m.make_rdm1(), unit="Debye", verbose=0)[2]
             for m in (plain, full)]

print("geometry: C-Li %.2f A, C-H %.2f A, Li-C-H %.0f deg"
      % (R_CLI, R_CH, ANGLE))
print("electrons %d; basis functions: plain %d, diffuse %d"
      % (plain.mol.nelectron, plain.mol.nao, full.mol.nao))
for element in ALL:
    print("diffuse %s: exponent %.4f bohr^-2, s rms radius %.2f A"
          % (element, DIFFUSE[element], reach[element]))
print("RHF energy: plain %.6f, diffuse %.6f Eh" % (plain.e_tot, full.e_tot))
print("charges in e: plain, diffuse, change")
for a, name in enumerate(("C", "Li", "H")):
    print("Mulliken  %-2s %+.3f %+.3f %+.3f"
          % (name, q_plain[a], q_full[a], shift[a]))
    print("Hirshfeld %-2s %+.3f %+.3f %+.3f"
          % (name, h_plain[a], h_full[a], h_full[a] - h_plain[a]))
print("electrons moved in space D = %.4f" % D)
print("density-matrix change T = %.4f electrons" % T)
print("largest Mulliken shift: atom %s, %.3f e, ratio to D %.2f"
      % (full.mol.atom_symbol(largest), abs(shift[largest]),
         abs(shift[largest]) / D))
print("Li Mulliken shift / D = %.2f" % (abs(shift[1]) / D))
print("old density matrix in new basis: charge error %.1e e"
      % embedding_error)
for a, name in enumerate(("C", "Li")):
    print("1/sin(theta) %-2s: plain %.2f, diffuse %.2f"
          % (name, amp_plain[a][0], amp_full[a][0]))
    print("  diffuse orbital weights from %.2f to %.2f; shift bound %.2f e"
          % (amp_full[a][1], amp_full[a][2], T * amp_full[a][0]))

print("bond properties: plain, diffuse")
labels = ("C-Li distance (A)", "force constant (N/m)",
          "homolytic bond energy (kJ/mol)", "dipole moment (D)",
          "axis density minimum (e/bohr^3)", "its distance from C (A)")
for label, old, new in zip(labels, bond_plain, bond_full):
    print("%s: %.4f, %.4f" % (label, old, new))
print("z dipole change: density %+.3f D, Mulliken point charges %+.3f D"
      % (z_dipoles[1] - z_dipoles[0], implied_dipole))

print("diffuse functions on one element: Mulliken C, Li; Hirshfeld Li; D")
for element in ALL:
    single = solve(make_molecule(atoms(R_CLI), (element,)))
    dm = single.make_rdm1()
    rho = density(single.mol, dm, points)
    q = mulliken(single.mol, dm)
    print("on %-2s: %+.3f %+.3f; %+.3f; %.4f"
          % (element, q[0], q[1], hirshfeld(rho)[1], moved(rho, rho_plain)))

print("other levels, spherical d: changes Mulliken C, Li; Hirshfeld C, Li; D")
for title, family, added, functional in (
        ("RHF 6-31G*/6-31+G*", "6-31g*", ("C", "Li"), None),
        ("PBE0 6-311G**/6-311++G**", "6-311g**", ALL, "pbe0")):
    charges, densities = [], []
    for augmented in ((), added):
        result = solve(make_molecule(atoms(R_CLI), augmented, family),
                       functional)
        dm = result.make_rdm1()
        charges.append(mulliken(result.mol, dm))
        densities.append(density(result.mol, dm, points))
    dq = charges[1] - charges[0]
    dh = hirshfeld(densities[1]) - hirshfeld(densities[0])
    distance = moved(densities[1], densities[0])
    assert np.max(np.abs(dh)) <= distance + 1e-3
    print("%s: %+.3f %+.3f; %+.3f %+.3f; %.4f"
          % (title, dq[0], dq[1], dh[0], dh[1], distance))

print("no test failed")
```

It prints:

```
geometry: C-Li 2.00 A, C-H 1.09 A, Li-C-H 112 deg
electrons 12; basis functions: plain 54, diffuse 65
diffuse C: exponent 0.0438 bohr^-2, s rms radius 2.19 A
diffuse Li: exponent 0.0074 bohr^-2, s rms radius 5.33 A
diffuse H: exponent 0.0360 bohr^-2, s rms radius 2.42 A
RHF energy: plain -47.031659, diffuse -47.032200 Eh
charges in e: plain, diffuse, change
Mulliken  C  -0.677 -0.727 -0.049
Hirshfeld C  -0.510 -0.508 +0.002
Mulliken  Li +0.482 +0.518 +0.036
Hirshfeld Li +0.559 +0.558 -0.000
Mulliken  H  +0.065 +0.070 +0.004
Hirshfeld H  -0.016 -0.017 -0.000
electrons moved in space D = 0.0149
density-matrix change T = 0.0799 electrons
largest Mulliken shift: atom C, 0.049 e, ratio to D 3.30
Li Mulliken shift / D = 2.41
old density matrix in new basis: charge error 6.3e-14 e
1/sin(theta) C : plain 7.90, diffuse 36.02
  diffuse orbital weights from -17.51 to 18.51; shift bound 2.88 e
1/sin(theta) Li: plain 4.92, diffuse 15.65
  diffuse orbital weights from -7.32 to 8.32; shift bound 1.25 e
bond properties: plain, diffuse
C-Li distance (A): 1.9897, 1.9918
force constant (N/m): 111.0828, 110.6953
homolytic bond energy (kJ/mol): 110.3090, 110.7188
dipole moment (D): 5.9016, 6.0222
axis density minimum (e/bohr^3): 0.0430, 0.0427
its distance from C (A): 1.3040, 1.3030
z dipole change: density +0.121 D, Mulliken point charges +0.320 D
diffuse functions on one element: Mulliken C, Li; Hirshfeld Li; D
on C : -0.757 +0.523; +0.558; 0.0147
on Li: -0.679 +0.485; +0.559; 0.0017
on H : -0.706 +0.490; +0.557; 0.0115
other levels, spherical d: changes Mulliken C, Li; Hirshfeld C, Li; D
RHF 6-31G*/6-31+G*: -0.043 -0.056; +0.004 -0.002; 0.0406
PBE0 6-311G**/6-311++G**: -0.098 +0.072; +0.002 +0.001; 0.0198
no test failed
```
